# Kummer's Transformation and a Cancellation-Free Series for the Boys Function: test program

```python
"""
Boys function F_n(x) = integral_0^1 t^(2n) exp(-x t^2) dt, n = 0, 1, 2, ..., x >= 0.
Result under test:
    F_n(x) = 1F1(n+1/2; n+3/2; -x)/(2n+1)
           = exp(-x) * sum_k (2x)^k / [(2n+1)(2n+3)...(2n+2k+1)],
a series of positive terms, free of cancellation.
kappa = (sum of |terms|)/|sum| measures cancellation; U = 2^-53 is the
unit roundoff of double precision. All quantities are dimensionless.
The reference is quadrature of the definition in 50-digit arithmetic.
"""
import math
from functools import lru_cache
import mpmath as mp

mp.mp.dps = 50
U = 2.0 ** -53


@lru_cache(maxsize=None)
def boys_quad(n, x):
    """Definition of F_n(x) by quadrature; x may be negative."""
    x = mp.mpf(x)
    pieces = [mp.mpf(j) / 4 for j in range(5)]
    return mp.quad(lambda t: t ** (2 * n) * mp.exp(-x * t * t), pieces)


def alternating_terms(n, x, count=150):
    """Terms of the direct Taylor series, in the arithmetic of x."""
    power = 1 + 0 * x
    terms = [power / (2 * n + 1)]
    for k in range(1, count):
        power = power * (-x) / k
        terms.append(power / (2 * n + 2 * k + 1))
    return terms


def plain_sum(terms):
    """Left-to-right summation without compensation."""
    total = terms[0]
    for term in terms[1:]:
        total = total + term
    return total


def positive_terms(n, x, count):
    """Terms of the positive series, without the factor exp(-x)."""
    terms = [(1 + 0 * x) / (2 * n + 1)]
    for k in range(1, count):
        terms.append(terms[-1] * (2 * x) / (2 * n + 2 * k + 1))
    return terms


def boys_kummer(n, x):
    """Double-precision positive series with a rigorous tail test."""
    term = 1.0 / (2 * n + 1)
    total = term
    count = 1
    while True:
        term = term * (2 * x) / (2 * n + 2 * count + 1)
        q = 2 * x / (2 * n + 2 * count + 3)
        if q < 1 and term <= U * total * (1 - q):
            return math.exp(-x) * total, count
        total += term
        count += 1


def series_1f1(a, b, z, count=200):
    """Explicit confluent hypergeometric series."""
    term = mp.mpf(1)
    total = term
    for k in range(count):
        term = term * (a + k) * z / ((b + k) * (k + 1))
        total += term
    return total


def rel_error(value, reference):
    return float(abs(mp.mpf(value) / reference - 1))


# Hypergeometric form against the defining integral
for n in (0, 2, 5):
    for x in (0.3, 4.0, 20.0):
        a = mp.mpf(n) + mp.mpf(1) / 2
        form = mp.hyp1f1(a, a + 1, -mp.mpf(x)) / (2 * n + 1)
        assert rel_error(form, boys_quad(n, x)) < 1e-28

# Kummer's transformation for parameters outside the Boys case as well
for a, b, z in (("0.7", "2.9", -8), ("2.5", "3.5", -12), ("1.2", "1.9", 5)):
    a, b, z = mp.mpf(a), mp.mpf(b), mp.mpf(z)
    left = series_1f1(a, b, z)
    right = mp.exp(z) * series_1f1(b - a, b, -z)
    assert rel_error(left, right) < 1e-28

# Double-precision positive series against quadrature, with rounding bound
worst_fraction = 0.0
for n in (0, 1, 4, 12):
    for x in (0.0, 0.1, 1.0, 5.0, 20.0, 30.0, 100.0):
        value, count = boys_kummer(n, x)
        error = rel_error(value, boys_quad(n, x))
        bound = (3 * count + 2) * U
        assert error <= bound
        worst_fraction = max(worst_fraction, error / bound)

# Exact remainder and geometric tail bound
for n, x, count in ((2, 1, 6), (0, 3, 5), (4, 20, 25)):
    terms = positive_terms(n, mp.mpf(x), count + 1)
    remainder = boys_quad(n, x) - mp.exp(-x) * mp.fsum(terms[:count])
    product = mp.mpf(1)
    for j in range(count):
        product *= mp.mpf(2 * x) / (2 * n + 2 * j + 1)
    assert rel_error(product * boys_quad(n + count, x), remainder) < 1e-25
    q = mp.mpf(2 * x) / (2 * n + 2 * count + 3)
    assert q < 1
    assert 0 < remainder <= mp.exp(-x) * terms[count] / (1 - q)

# Position of the largest positive term
for n, x in ((4, 20.0), (0, 7.2), (3, 12.9), (1, 30.0)):
    terms = positive_terms(n, x, 100)
    assert terms.index(max(terms)) == math.floor(x - n - 0.5)

# Conditioning of the function itself, derivative by central difference
conditions = {}
for n, x in ((0, 2.0), (4, 20.0), (4, 1.0)):
    h = mp.mpf(10) ** -12
    xm = mp.mpf(x)
    slope = (boys_quad(n, xm + h) - boys_quad(n, xm - h)) / (2 * h)
    condition = -xm * slope / boys_quad(n, x)
    formula = n + mp.mpf(1) / 2 - mp.exp(-xm) / (2 * boys_quad(n, x))
    assert abs(condition - formula) < 1e-18
    assert 0 < condition < n + 0.5
    conditions[n, x] = float(condition)

# Large-x law of kappa, including its first correction
n = 4
for x, tolerance in ((200, 0.08), (400, 0.04)):
    kappa = boys_quad(n, -x) / boys_quad(n, x)
    law = mp.exp(x) * mp.mpf(x) ** (n - 0.5) / mp.gamma(n + 0.5)
    assert abs(x * (kappa / law - 1) + (2 * n - 1) / 2) < tolerance

# Hand-sized example
n, x, count = 2, 1, 6
terms = positive_terms(n, mp.mpf(x), count + 1)
partial = mp.exp(-x) * mp.fsum(terms[:count])
q = mp.mpf(2 * x) / (2 * n + 2 * count + 3)
tail_bound = mp.exp(-x) * terms[count] / (1 - q)
print("All numbers are dimensionless")
print("Hand example: n = %d, x = %d, K = %d terms" % (n, x, count))
for k in range(count):
    print("  t_%d = %.10f" % (k, float(terms[k])))
print("  sum of the K terms        = %.10f" % float(mp.fsum(terms[:count])))
print("  exp(-x)                   = %.10f" % math.exp(-x))
print("  exp(-x) * sum             = %.10f" % float(partial))
print("  F_n(x) by quadrature      = %.10f" % float(boys_quad(n, x)))
print("  true remainder            = %.4e" % float(boys_quad(n, x) - partial))
print("  bound on remainder        = %.4e" % float(tail_bound))

# Comparison of the two series in double precision
n = 4
print("Unit roundoff u = %.4e" % U)
print("Comparison for n = %d (relative errors in double precision)" % n)
print("  x | F_n(x) | kappa alternating | err alternating | err Kummer | K")
alternating_error = {}
for x in (1.0, 5.0, 10.0, 20.0, 30.0):
    reference = boys_quad(n, x)
    terms = alternating_terms(n, x)
    error_alt = rel_error(plain_sum(terms), reference)
    kappa = mp.fsum(abs(t) for t in alternating_terms(n, mp.mpf(x))) / reference
    assert rel_error(kappa, boys_quad(n, -x) / reference) < 1e-25
    assert error_alt <= 3 * len(terms) * U * float(kappa)
    precise = plain_sum(alternating_terms(n, mp.mpf(x)))
    assert rel_error(precise, reference) < 1e-25
    value, count = boys_kummer(n, x)
    error_kum = rel_error(value, reference)
    alternating_error[x] = error_alt
    print("  %g | %.12e | %.3e | %.1e | %.1e | %d"
          % (x, float(reference), float(kappa), error_alt, error_kum, count))
assert alternating_error[20.0] > 1e-8
assert alternating_error[30.0] > 1e-2
value, count = boys_kummer(n, 100.0)
print("  100 | %.12e | Kummer only: err %.1e, K = %d"
      % (value, rel_error(value, boys_quad(n, 100.0)), count))

# Details of one case
x = 20.0
alt = alternating_terms(n, x)
pos = positive_terms(n, x, 100)
k_alt = max(range(len(alt)), key=lambda k: abs(alt[k]))
k_pos = pos.index(max(pos))
value, count = boys_kummer(n, x)
print("Details for n = %d, x = %g" % (n, x))
print("  largest alternating term: k = %d, size %.4e" % (k_alt, abs(alt[k_alt])))
print("  alternating sum, double   = %.12e" % plain_sum(alt))
print("  alternating sum, 50 digit = %.12e"
      % float(plain_sum(alternating_terms(n, mp.mpf(x)))))
print("  largest Kummer t_k: k = %d, size %.4e" % (k_pos, pos[k_pos]))
print("  exp(-x) = %.6e, sum of t_k = %.6e" % (math.exp(-x), value / math.exp(-x)))
print("  Kummer result, double     = %.12e" % value)
print("  rounding bound (3K+2)u    = %.2e" % ((3 * count + 2) * U))
print("  condition |x F'/F|        = %.6f" % conditions[4, 20.0])
print("Largest error/bound ratio on the test grid = %.3f" % worst_fraction)

# Edge of the double-precision range
x = 700.0
value, count = boys_kummer(0, x)
error = rel_error(value, boys_quad(0, x))
assert error <= (3 * count + 2) * U
assert math.exp(-800.0) == 0.0 and boys_quad(0, 800.0) > 0.03
assert 800 + mp.log(boys_quad(0, 800.0)) > math.log(1.7e308)
print("n = 0, x = 700: F = %.12e, err %.1e, K = %d" % (value, error, count))
print("n = 0, x = 800: F = %.6e, but exp(-x) in double = %.1f"
      % (float(boys_quad(0, 800.0)), math.exp(-800.0)))

print("no test failed")
```

Printed output:

```
All numbers are dimensionless
Hand example: n = 2, x = 1, K = 6 terms
  t_0 = 0.2000000000
  t_1 = 0.0571428571
  t_2 = 0.0126984127
  t_3 = 0.0023088023
  t_4 = 0.0003552004
  t_5 = 0.0000473600
  sum of the K terms        = 0.2725526326
  exp(-x)                   = 0.3678794412
  exp(-x) * sum             = 0.1002665102
  F_n(x) by quadrature      = 0.1002687981
  true remainder            = 2.2880e-06
  bound on remainder        = 2.2909e-06
Unit roundoff u = 1.1102e-16
Comparison for n = 4 (relative errors in double precision)
  x | F_n(x) | kappa alternating | err alternating | err Kummer | K
  1 | 4.962324113316e-02 | 5.130e+00 | 2.0e-16 | 5.9e-17 | 15
  5 | 2.702951672607e-03 | 3.059e+03 | 2.9e-14 | 3.6e-17 | 29
  10 | 1.806194363644e-04 | 4.421e+06 | 9.4e-11 | 1.5e-16 | 42
  20 | 8.127855549359e-06 | 1.261e+12 | 7.1e-06 | 3.8e-16 | 63
  30 | 1.310897122846e-06 | 1.213e+17 | 5.7e-01 | 2.9e-16 | 81
  100 | 5.815864198284e-09 | Kummer only: err 4.0e-16, K = 189
Details for n = 4, x = 20
  largest alternating term: k = 19, size 9.1702e+05
  alternating sum, double   = 8.127913558875e-06
  alternating sum, 50 digit = 8.127855549359e-06
  largest Kummer t_k: k = 15, size 3.5251e+02
  exp(-x) = 2.061154e-09, sum of t_k = 3.943353e+03
  Kummer result, double     = 8.127855549359e-06
  rounding bound (3K+2)u    = 2.12e-14
  condition |x F'/F|        = 4.499873
Largest error/bound ratio on the test grid = 0.200
n = 0, x = 700: F = 3.349622928453e-02, err 2.3e-15, K = 929
n = 0, x = 800: F = 3.133285e-02, but exp(-x) in double = 0.0
no test failed
```
